**Direct sampling of the polar-optical scattering angle**

The program tests the rule $\cos\theta=[1+\xi-(1+2\xi)^r]/\xi$, with $\xi=2\sqrt{EE'}/(\sqrt E-\sqrt{E'})^2$. Here $E$ and $E'$ are the initial and final electron energies, $\theta$ is the angle between the two wavevectors, and $r$ is a uniform random number accumulated from the forward direction. The program asserts that cumulative probabilities and moments agree with quadrature of $1/|\mathbf k'-\mathbf k|^2$, and that the rate and the angle at $r=0.30$ agree with a golden-rule integral using a narrow Gaussian for the delta function. It also asserts the constant median momentum transfer, the isotropic and elastic limits, the rotation to laboratory axes, and the nonparabolic overlap with its rejection step. For rough GaAs parameters at 0.20 eV and $r=0.30$, the output gives 12.83° for emission and 11.40° for absorption. In 200000 emission draws the mean cosine is 0.6733, against 0.6721 from the formula. The remaining lines give rough estimates for neglected effects, among them screening, collision broadening and channel confinement. The screening figures assume a static carrier response. Because the phonon energy (36 meV) exceeds the plasma energy (13.7 meV), they do not fix even the sign of the real correction.

## Verification by program

```python
"""Direct sampling of the bulk polar-optical scattering angle.

Result under test, for unequal initial and final energies E_i and E_f:
    cos(theta) = [1 + xi - (1 + 2 xi)**r] / xi
    xi = 2 sqrt(E_i E_f) / (sqrt(E_i) - sqrt(E_f))**2
theta : angle between initial and final wavevectors
r     : uniform random number, accumulated from the forward direction
The angular density is proportional to 1/q**2, q = |k_f - k_i|.
For a nonparabolic band, E is replaced by gamma = E (1 + alpha E).
Energies are in eV and wavevectors in 1/nm; golden_rule_rate works in 1/m.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

# Rough typical values for the GaAs Gamma valley, and operating conditions
mass_ratio = 0.067
phonon_energy = 0.036
kappa_inf, kappa_static = 10.9, 12.9
band_gap = 1.42
valley_gap = 0.29
temperature = 300.0
hot_temperature = 400.0
energy = 0.20
r_example = 0.30
density_cm3 = 1e17
field_kV_cm = 10.0

mass = mass_ratio * sc.m_e
alpha = 1 / band_gap
thermal_energy = sc.k * temperature / sc.e
coupling = 1 / kappa_inf - 1 / kappa_static
nodes, weights = np.polynomial.legendre.leggauss(800)
rng = np.random.default_rng(2718)


def wavevector(gamma):
    return np.sqrt(2 * mass * sc.e * gamma) / sc.hbar * 1e-9


def gamma_of(e):
    return e * (1 + alpha * e)


def anisotropy(g_i, g_f):
    """xi, written so that close energies do not cancel in square roots."""
    root_sum = np.sqrt(g_i) + np.sqrt(g_f)
    return 2 * np.sqrt(g_i * g_f) * root_sum**2 / (g_i - g_f)**2


def sample_cos(r, xi):
    if xi == 0:
        return 1 - 2 * r
    return 1 - np.expm1(r * np.log1p(2 * xi)) / xi


def q_squared(mu, k_i, k_f):
    """Squared length of the vector difference, component by component."""
    return (k_i - k_f * mu)**2 + k_f**2 * (1 - mu**2)


def integrate(function, low=-1.0, high=1.0):
    half = (high - low) / 2
    return half * np.sum(weights * function(low + half * (nodes + 1)))


def forward_share(mu, k_i, k_f):
    def density(x):
        return 1 / q_squared(x, k_i, k_f)
    return integrate(density, mu, 1.0) / integrate(density)


def mean_of(function, density):
    top = integrate(lambda x: function(x) * density(x))
    return top / integrate(density)


def mean_cos_formula(xi):
    return (1 + xi) / xi - 2 / np.log1p(2 * xi)


def phonon_number(temp):
    return 1 / np.expm1(phonon_energy * sc.e / (sc.k * temp))


def rate_formula(e_i, e_f, occupation):
    k_i, k_f = wavevector(e_i), wavevector(e_f)
    log_term = np.log((k_i + k_f) / abs(k_i - k_f))
    omega = phonon_energy * sc.e / sc.hbar
    top = sc.e**2 * omega * coupling * occupation * mass * log_term
    return top / (4 * np.pi * sc.epsilon_0 * sc.hbar**2 * k_i * 1e9)


def golden_rule_rate(e_i, e_f, occupation, low=-1.0):
    """Sum over final states with a narrow Gaussian for the delta function."""
    width = 2e-4
    k_i = wavevector(e_i) * 1e9
    k_low = wavevector(e_f - 8 * width) * 1e9
    k_high = wavevector(e_f + 8 * width) * 1e9
    x, w = np.polynomial.legendre.leggauss(80)
    total = 0.0
    for xj, wj in zip(x, w):
        k_f = k_low + (k_high - k_low) * (xj + 1) / 2
        e_now = (sc.hbar * k_f)**2 / (2 * mass * sc.e)
        delta = np.exp(-0.5 * ((e_now - e_f) / width)**2)
        delta /= np.sqrt(2 * np.pi) * width * sc.e
        angular = integrate(lambda m: 1 / q_squared(m, k_i, k_f), low)
        total += wj * (k_high - k_low) / 2 * k_f**2 * delta * angular
    matrix = sc.e**2 * phonon_energy * sc.e * coupling * occupation
    matrix /= 2 * sc.epsilon_0
    return 2 * np.pi / sc.hbar * matrix * total / (2 * np.pi)**2


# A linearly driven oscillator: energy shift in units of the phonon energy
drive = 0.7
ladder = np.diag(np.sqrt(np.arange(1, 60)), 1)
oscillator = np.diag(np.arange(60.0)) + drive * (ladder + ladder.T)
assert abs(np.linalg.eigvalsh(oscillator)[0] + drive**2) < 1e-10

# Inversion and moments against quadrature of the vector definition
pairs = [(0.2, 0.164), (0.2, 0.236), (0.036001, 1e-6), (0.01, 0.046),
         (1.0, 0.964), (gamma_of(0.2), gamma_of(0.164))]
for g_i, g_f in pairs:
    k_i, k_f = wavevector(g_i), wavevector(g_f)
    xi = anisotropy(g_i, g_f)
    assert abs((k_i + k_f)**2 / (k_i - k_f)**2 / (1 + 2 * xi) - 1) < 1e-9
    for r in (0.03, 0.3, 0.5, 0.9):
        mu = sample_cos(r, xi)
        assert abs(forward_share(mu, k_i, k_f) - r) < 1e-9
        q_log = abs(k_i - k_f)**(1 - r) * (k_i + k_f)**r
        assert abs(np.sqrt(q_squared(mu, k_i, k_f)) / q_log - 1) < 1e-9

    def density(x):
        return 1 / q_squared(x, k_i, k_f)
    first = mean_of(lambda x: x, density)
    second = mean_of(lambda x: x**2, density)
    assert abs(first - mean_cos_formula(xi)) < 1e-8
    assert abs(second - (1 + xi) / xi * first) < 1e-8

# The median momentum transfer is the same at all energies, both branches
q_median = wavevector(phonon_energy)
for e_i in (0.08, 0.2, 0.5):
    for sign in (-1, 1):
        k_i = wavevector(e_i)
        k_f = wavevector(e_i + sign * phonon_energy)
        mu = brentq(lambda m: forward_share(m, k_i, k_f) - 0.5,
                    -0.9999, 0.9999, xtol=1e-13)
        found = np.sqrt(q_squared(mu, k_i, k_f))
        assert abs(found / q_median - 1) < 1e-8

# Isotropic limit, and logarithmic divergence in the elastic limit
assert abs(sample_cos(0.3, 1e-10) - sample_cos(0.3, 0)) < 1e-9


def scaled_norm(gap):
    k_f = np.sqrt(1 - gap)

    def integrand(t):
        return np.sin(t) / ((1 - k_f * np.cos(t))**2 + (k_f * np.sin(t))**2)
    edges = [0, gap, 10 * gap, 100 * gap, np.pi]
    return 2 * k_f * sum(quad(integrand, a, b, limit=200)[0]
                         for a, b in zip(edges[:-1], edges[1:]))


growth = scaled_norm(1e-4) - scaled_norm(1e-3)
assert abs(growth - 2 * np.log(10)) < 2e-3  # remainder is of order the gap
assert sample_cos(0.5, anisotropy(1.0, 1 - 1e-6)) > 0.99999

# Total rate and cumulative angle from the broadened golden rule
n_ph = phonon_number(temperature)
branches = {}
for name, sign, occupation in (("emission", -1, n_ph + 1),
                               ("absorption", 1, n_ph)):
    e_f = energy + sign * phonon_energy
    xi = anisotropy(energy, e_f)
    rate = rate_formula(energy, e_f, occupation)
    full = golden_rule_rate(energy, e_f, occupation)
    mu = sample_cos(r_example, xi)
    part = golden_rule_rate(energy, e_f, occupation, mu)
    # finite Gaussian width leaves a relative error of order 1e-5
    assert abs(full / rate - 1) < 1e-4
    assert abs(part / full - r_example) < 1e-4
    branches[name] = (e_f, xi, rate, mu)

# Random samples: cumulative law and rotation to the laboratory frame
e_f, xi, rate_em, mu_example = branches["emission"]
k_i, k_f = wavevector(energy), wavevector(e_f)
count = 200000
samples = sample_cos(rng.random(count), xi)
largest_gap = max(abs(np.mean(samples >= m) - forward_share(m, k_i, k_f))
                  for m in np.cos(np.linspace(0.02, 3.12, 41)))
assert largest_gap < 2.2 / np.sqrt(count)

old_direction = np.array([0.36, 0.48, 0.80])
axis_1 = np.cross([0.0, 0.0, 1.0], old_direction)
axis_1 /= np.linalg.norm(axis_1)
axis_2 = np.cross(old_direction, axis_1)
phi = 2 * np.pi * rng.random(count)
sine = np.sqrt(np.maximum(0, 1 - samples**2))
new_direction = (samples[:, None] * old_direction
                 + (sine * np.cos(phi))[:, None] * axis_1
                 + (sine * np.sin(phi))[:, None] * axis_2)
assert np.allclose(np.sum(new_direction**2, axis=1), 1)
mean_quadrature = mean_of(lambda x: x, lambda x: 1 / q_squared(x, k_i, k_f))
error = new_direction.mean(axis=0) - mean_quadrature * old_direction
assert np.all(abs(error) < 5 * new_direction.std(axis=0) / np.sqrt(count))


# Nonparabolic band and Bloch overlap from a four-state k.p Hamiltonian
def conduction_state(e, direction):
    h = np.diag([0.0, -band_gap, -band_gap, -band_gap])
    h[0, 1:] = h[1:, 0] = np.sqrt(band_gap * gamma_of(e)) * direction
    values, vectors = np.linalg.eigh(h)
    assert abs(values[-1] - e) < 1e-12
    return vectors[:, -1]


def overlap_factor(mu, e_i, e_f):
    a = np.sqrt((1 + alpha * e_i) * (1 + alpha * e_f))
    b = alpha * np.sqrt(e_i * e_f)
    return (a + b * mu)**2 / ((1 + 2 * alpha * e_i) * (1 + 2 * alpha * e_f))


for angle in (0.0, 0.7, 1.8, np.pi):
    state_i = conduction_state(energy, np.array([0.0, 0.0, 1.0]))
    state_f = conduction_state(
        e_f, np.array([np.sin(angle), 0.0, np.cos(angle)]))
    direct = np.dot(state_i, state_f)**2
    assert abs(direct - overlap_factor(np.cos(angle), energy, e_f)) < 1e-12

g_i, g_f = gamma_of(energy), gamma_of(e_f)
kn_i, kn_f = wavevector(g_i), wavevector(g_f)
xi_np = anisotropy(g_i, g_f)


def density_np(x):
    return 1 / q_squared(x, kn_i, kn_f)


def acceptance(x):
    return overlap_factor(x, energy, e_f) / overlap_factor(1, energy, e_f)


def density_overlap(x):
    return density_np(x) * acceptance(x)


proposal = sample_cos(rng.random(count), xi_np)
accepted = proposal[rng.random(count) < acceptance(proposal)]
mean_overlap = mean_of(lambda x: x, density_overlap)
accept_mean = mean_of(acceptance, density_np)
assert abs(accepted.mean() - mean_overlap) < (
    5 * accepted.std() / np.sqrt(len(accepted)))
assert abs(len(accepted) / count - accept_mean) < (
    5 * np.sqrt(accept_mean * (1 - accept_mean) / count))

# Sizes of neglected effects
density_SI = density_cm3 * 1e6
q_screen = np.sqrt(sc.e**2 * density_SI / (
    kappa_static * sc.epsilon_0 * sc.k * temperature)) * 1e-9


def density_screened(x):
    q2 = q_squared(x, k_i, k_f)
    return q2 / (q2 + q_screen**2)**2


mean_screened = mean_of(lambda x: x, density_screened)
rate_screened = integrate(density_screened) / integrate(
    lambda x: 1 / q_squared(x, k_i, k_f))
plasma_energy = sc.hbar * np.sqrt(density_SI * sc.e**2 / (
    kappa_inf * sc.epsilon_0 * mass)) / sc.e
rate_ab = branches["absorption"][2]
broadening = sc.hbar * (rate_em + rate_ab) / sc.e
mean_low = mean_cos_formula(anisotropy(energy, e_f - broadening / 2))
mean_high = mean_cos_formula(anisotropy(energy, e_f + broadening / 2))
field_shift = field_kV_cm * 1e5 / phonon_energy * 1e-9
band_density = 2 * (mass * sc.k * temperature / (
    2 * np.pi * sc.hbar**2))**1.5 * 1e-6
blocking = density_cm3 / band_density * np.exp(-e_f / thermal_energy)
n_hot = phonon_number(hot_temperature)
hot_em = rate_formula(energy, e_f, n_hot + 1)
hot_ab = rate_formula(energy, energy + phonon_energy, n_hot)


def subband_spacing(width_nm):
    return 3 * (np.pi * sc.hbar / (width_nm * 1e-9))**2 / (2 * mass * sc.e)


print(f"effective mass = {mass_ratio:.3f} m_e")
print(f"phonon energy = {phonon_energy:.3f} eV")
print(f"kappa_inf, kappa_static = {kappa_inf:.1f}, {kappa_static:.1f}")
print(f"band gap = {band_gap:.2f} eV; alpha = {alpha:.3f} 1/eV")
print(f"temperature = {temperature:.0f} K; phonon number = {n_ph:.4f}")
print(f"initial energy = {energy:.3f} eV; k = {k_i:.4f} 1/nm")
print(f"random number r = {r_example:.2f}")
print(f"median q, both branches = {q_median:.4f} 1/nm")
for name, (ef, x, rate, mu) in branches.items():
    kf = wavevector(ef)
    median = np.degrees(np.arccos(sample_cos(0.5, x)))
    print(f"{name}: final energy = {ef:.3f} eV; k' = {kf:.4f} 1/nm")
    print(f"  q_min = {abs(k_i-kf):.4f}, q_max = {k_i+kf:.4f} 1/nm")
    print(f"  xi = {x:.2f}; (1+2 xi)^r = {(1+2*x)**r_example:.4f}")
    print(f"  cos(theta) at r = {mu:.5f}")
    print(f"  theta at r = {np.degrees(np.arccos(mu)):.2f} deg")
    print(f"  median theta = {median:.2f} deg")
    print(f"  mean cos(theta) = {mean_cos_formula(x):.4f}")
    print(f"  scattering rate = {rate:.3e} 1/s")
print(f"sampled mean cos, emission = {samples.mean():.4f} ({count} draws)")
print(f"largest cumulative deviation = {largest_gap:.5f}")
print("Neglected effects, emission branch:")
print(f"nonparabolic xi = {xi_np:.2f}")
theta_np = np.degrees(np.arccos(sample_cos(r_example, xi_np)))
print(f"nonparabolic theta at r = {theta_np:.2f} deg")
print(f"mean cos, nonparabolic = {mean_cos_formula(xi_np):.4f}")
print(f"mean cos, with overlap too = {mean_overlap:.4f}")
print(f"mean rejection acceptance = {accept_mean:.4f}")
print(f"electron density = {density_cm3:.1e} cm^-3")
print(f"static screening wavevector = {q_screen:.4f} 1/nm")
print(f"mean cos, statically screened = {mean_screened:.4f}")
print(f"screened/unscreened rate = {rate_screened:.3f}")
print(f"plasma energy = {plasma_energy*1e3:.1f} meV")
print(f"initial-state width from polar phonons = {broadening*1e3:.2f} meV")
print(f"mean cos, E' -/+ half width = {mean_low:.4f}, {mean_high:.4f}")
print(f"field = {field_kV_cm:.0f} kV/cm; k shift in 1/omega = "
      f"{field_shift:.4f} 1/nm")
print(f"field k shift / q_min = {field_shift/abs(k_i-k_f):.3f}")
print(f"Pauli blocking estimate = {blocking:.1e}")
print(f"rough Gamma-L separation = {valley_gap:.2f} eV")
print(f"margin of absorption final energy below L = "
      f"{valley_gap-energy-phonon_energy:.3f} eV")
print(f"emission share at {temperature:.0f} K = "
      f"{rate_em/(rate_em+rate_ab):.3f}")
print(f"emission share at {hot_temperature:.0f} K = "
      f"{hot_em/(hot_em+hot_ab):.3f}")
print(f"thermal energy = {thermal_energy*1e3:.2f} meV")
for width_nm in (10, 100):
    print(f"parabolic hard-wall subband spacing 1-2, {width_nm} nm = "
          f"{subband_spacing(width_nm)*1e3:.2f} meV")
print("success")
```

Printed output:

```
effective mass = 0.067 m_e
phonon energy = 0.036 eV
kappa_inf, kappa_static = 10.9, 12.9
band gap = 1.42 eV; alpha = 0.704 1/eV
temperature = 300 K; phonon number = 0.3306
initial energy = 0.200 eV; k = 0.5930 1/nm
random number r = 0.30
median q, both branches = 0.2516 1/nm
emission: final energy = 0.164 eV; k' = 0.5370 1/nm
  q_min = 0.0560, q_max = 1.1301 1/nm
  xi = 202.97; (1+2 xi)^r = 6.0654
  cos(theta) at r = 0.97504
  theta at r = 12.83 deg
  median theta = 25.10 deg
  mean cos(theta) = 0.6721
  scattering rate = 6.639e+12 1/s
absorption: final energy = 0.236 eV; k' = 0.6442 1/nm
  q_min = 0.0512, q_max = 1.2373 1/nm
  xi = 291.86; (1+2 xi)^r = 6.7621
  cos(theta) at r = 0.98026
  theta at r = 11.40 deg
  median theta = 22.99 deg
  mean cos(theta) = 0.6895
  scattering rate = 1.749e+12 1/s
sampled mean cos, emission = 0.6733 (200000 draws)
largest cumulative deviation = 0.00153
Neglected effects, emission branch:
nonparabolic xi = 163.74
nonparabolic theta at r = 13.74 deg
mean cos, nonparabolic = 0.6610
mean cos, with overlap too = 0.7068
mean rejection acceptance = 0.9347
electron density = 1.0e+17 cm^-3
static screening wavevector = 0.0737 1/nm
mean cos, statically screened = 0.5665
screened/unscreened rate = 0.729
plasma energy = 13.7 meV
initial-state width from polar phonons = 5.52 meV
mean cos, E' -/+ half width = 0.6636, 0.6807
field = 10 kV/cm; k shift in 1/omega = 0.0278 1/nm
field k shift / q_min = 0.496
Pauli blocking estimate = 4.0e-04
rough Gamma-L separation = 0.29 eV
margin of absorption final energy below L = 0.054 eV
emission share at 300 K = 0.791
emission share at 400 K = 0.728
thermal energy = 25.85 meV
parabolic hard-wall subband spacing 1-2, 10 nm = 168.37 meV
parabolic hard-wall subband spacing 1-2, 100 nm = 1.68 meV
success
```
